# From a Deprotonation Free-Energy Error to a pKa Error: verification in Python

```python
"""
Result under test: an error delta in the standard deprotonation free energy
dG of HA -> H+ + A- changes pKa by delta / (R T ln 10), which is about
0.73 units for delta = 1 kcal/mol at T = 298 K.

Symbols: R gas constant, T temperature, Ka acid constant relative to the
standard concentration 1 mol/L, pKa = -log10(Ka), c total acid concentration.
Energies are in kcal/mol (thermochemical calorie) unless a name says otherwise.
The independent check counts molecular arrangements in a finite dilute sample.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import gammaln

KCAL = 1000.0 * const.calorie
R_KCAL = const.R / KCAL
LN10 = np.log(10.0)

# Chosen model parameters
T_room = 298.0
T_bake = 383.0
dG_true = 6.0
delta = 1.0
c_acid = 0.05
eps_water = 78.0
eps_film = 4.0
ion_radius = 0.3e-9
entropy_error = 0.003       # kcal/(mol K)
water_product = 1.0e-14     # rough ionic product, standard units


def pka_formula(free_energy, temperature):
    return free_energy / (R_KCAL * temperature * LN10)


def counted_equilibrium(free_energy, temperature, molecules=100000):
    """Mean composition from a sum over the number n of dissociated acids.

    Each cell has the volume per molecule at 1 mol/L. Every particle
    is placed independently; identical particles are not distinguished.
    """
    cells = molecules / c_acid
    n = np.arange(0, molecules + 1, dtype=float)
    log_weight = ((molecules + n) * np.log(cells)
                  - n * free_energy / (R_KCAL * temperature)
                  - gammaln(molecules - n + 1.0)
                  - 2.0 * gammaln(n + 1.0))
    weight = np.exp(log_weight - log_weight.max())
    mean_n = np.sum(n * weight) / np.sum(weight)
    ka = mean_n**2 / (cells * (molecules - mean_n))
    return -np.log10(ka), mean_n / cells


def proton_concentration(ka):
    """Positive root of x^2/(c-x) = Ka, in mol/L."""
    return 2.0 * ka * c_acid / (ka + np.sqrt(ka**2 + 4.0 * ka * c_acid))


# Conversion law against the counted equilibrium.
# Fluctuations in the finite sample give errors of order 1/(number of ions).
largest_deviation = 0.0
for temperature in (T_room, T_bake):
    pka_reference, _ = counted_equilibrium(dG_true, temperature)
    absolute_dev = abs(pka_reference - pka_formula(dG_true, temperature))
    assert absolute_dev < 1e-3
    for error in (-2.0, 1.0, 2.0):
        pka_shifted, _ = counted_equilibrium(dG_true + error, temperature)
        deviation = abs(pka_shifted - pka_reference
                        - pka_formula(error, temperature))
        largest_deviation = max(largest_deviation, deviation)
        assert deviation < 1e-3

pka_error = pka_formula(delta, T_room)
assert abs(pka_error - 0.73) < 0.005
counted_error = (counted_equilibrium(dG_true + delta, T_room)[0]
                 - counted_equilibrium(dG_true, T_room)[0])

# Effect on the proton concentration of the weak acid
pka_true = pka_formula(dG_true, T_room)
pka_computed = pka_formula(dG_true + delta, T_room)
ka_true, ka_computed = 10.0**(-pka_true), 10.0**(-pka_computed)
h_true = proton_concentration(ka_true)
h_computed = proton_concentration(ka_computed)
for free_energy, h_value in ((dG_true, h_true), (dG_true + delta, h_computed)):
    h_counted = counted_equilibrium(free_energy, T_room)[1]
    assert abs(h_counted / h_value - 1.0) < 1e-3
ph_true, ph_computed = -np.log10(h_true), -np.log10(h_computed)
ph_error = ph_computed - ph_true
assert abs(ph_error / pka_error - 0.5) < 0.02

# Gas standard state: compression work from 1 bar to 1 mol/L
gas_volume = const.R * T_room / 1.0e5 * 1000.0      # L/mol
compression = quad(lambda v: R_KCAL * T_room / v, 1.0, gas_volume)[0]
standard_shift = pka_formula(compression, T_room)
assert abs(standard_shift - np.log10(gas_volume)) < 1e-8

# Ionic screening: f'' = f, f(0)=1, f(far)=0, where f is r times the
# potential relative to a bare ion and length is measured in screening lengths.
points = 4001
grid = np.linspace(0.0, 20.0, points)
step = grid[1] - grid[0]
inner = points - 2
bands = np.zeros((3, inner))
bands[0, 1:] = 1.0
bands[1, :] = -2.0 - step**2
bands[2, :-1] = 1.0
rhs = np.zeros(inner)
rhs[0] = -1.0
f_inner = solve_banded((1, 1), bands, rhs)
cloud_slope = (-3.0 + 4.0 * f_inner[0] - f_inner[1]) / (2.0 * step)
assert abs(cloud_slope + 1.0) < 1e-4    # second-order grid error
bjerrum = const.e**2 / (4.0 * np.pi * const.epsilon_0 * eps_water
                        * const.k * T_room)
ionic_strength = h_true * 1000.0        # mol/m^3
kappa = np.sqrt(8.0 * np.pi * bjerrum * const.N_A * ionic_strength)
log_gamma = -0.5 * bjerrum * kappa / LN10
activity_shift = 2.0 * log_gamma


def born_energy(permittivity):
    return (const.N_A * const.e**2
            / (8.0 * np.pi * const.epsilon_0 * permittivity * ion_radius)
            / KCAL)


def field_energy(permittivity):
    """Electrostatic energy outside one ion, integrated from its field."""
    def shell(scaled_radius):
        r = ion_radius * scaled_radius
        field = const.e / (4.0 * np.pi * const.epsilon_0 * permittivity * r**2)
        density = 0.5 * const.epsilon_0 * permittivity * field**2
        return density * 4.0 * np.pi * r**2 * ion_radius * const.N_A / KCAL
    return quad(shell, 1.0, np.inf)[0]


for permittivity in (eps_water, eps_film):
    assert abs(field_energy(permittivity) / born_energy(permittivity) - 1) < 1e-6
film_cost = 2.0 * (born_energy(eps_film) - born_energy(eps_water))
pair_attraction = (const.N_A * const.e**2
                   / (4.0 * np.pi * const.epsilon_0 * eps_film
                      * 2.0 * ion_radius) / KCAL)
entropy_change = entropy_error * (T_bake - T_room)

print("INPUTS")
print(f"Temperature: {T_room:.0f} K")
print(f"Free-energy error: {delta:.1f} kcal/mol")
print(f"True model deprotonation free energy: {dG_true:.1f} kcal/mol")
print(f"Acid concentration: {c_acid:.2f} mol/L")
print("CONVERSION")
print(f"One kcal: {KCAL:.0f} J")
print(f"Gas constant: {const.R:.5f} J/(mol K)")
print(f"ln 10: {LN10:.5f} (no unit)")
print(f"RT: {R_KCAL*T_room:.4f} kcal/mol")
print(f"Energy per pKa unit, RT ln 10: {R_KCAL*T_room*LN10:.4f} kcal/mol")
print(f"Same energy: {R_KCAL*T_room*LN10*KCAL/const.N_A/const.e:.4f} eV")
print(f"pKa error from formula: {pka_error:.4f} pKa units")
print(f"pKa error from counting: {counted_error:.4f} pKa units")
print(f"Largest deviation in all counting tests: {largest_deviation:.1e} pKa units")
print(f"Factor by which Ka is too small: {ka_true/ka_computed:.3f} (no unit)")
print(f"First-order relative change of Ka: {-delta/(R_KCAL*T_room):.3f} (no unit)")
print(f"Actual relative change of Ka: {ka_computed/ka_true-1:.3f} (no unit)")
print("WEAK ACID EXAMPLE")
print(f"True and computed pKa: {pka_true:.3f}, {pka_computed:.3f} (no unit)")
print(f"True and computed Ka: {ka_true:.3e}, {ka_computed:.3e} (no unit)")
print(f"True and computed [H+]: {h_true:.3e}, {h_computed:.3e} mol/L")
print(f"True and computed pH: {ph_true:.3f}, {ph_computed:.3f} (no unit)")
print(f"pH error: {ph_error:.3f} pH units")
print("GAS STANDARD STATE")
print(f"Gas molar volume at 1 bar: {gas_volume:.3f} L/mol")
print(f"Compression term to 1 mol/L: {compression:.3f} kcal/mol")
print(f"pKa shortfall if omitted: {standard_shift:.3f} pKa units")
print("LIMITS")
print(f"Bake temperature: {T_bake:.0f} K")
print(f"pKa error at bake, same delta: {pka_formula(delta,T_bake):.3f} pKa units")
print(f"Assumed entropy error: {entropy_error*1000:.1f} cal/(mol K)")
print(f"Resulting size of change in delta: {entropy_change:.3f} kcal/mol")
print(f"Its size at bake: {pka_formula(entropy_change,T_bake):.3f} pKa units")
print(f"Relative permittivity, water and film: {eps_water:.0f}, {eps_film:.0f}")
print(f"Bjerrum length in water: {bjerrum*1e9:.3f} nm")
print(f"Screening length in water: {1e9/kappa:.2f} nm")
print(f"Screening shift of concentration pKa: {activity_shift:.3f} pKa units")
print(f"Rough ionic product of water: {water_product:.1e} (no unit)")
print(f"[OH-]/[H+] in true solution: {water_product/h_true**2:.1e} (no unit)")
print(f"Ion radius: {ion_radius*1e9:.1f} nm")
print(f"Water-to-film cost, two free ions: {film_cost:.1f} kcal/mol")
print(f"That cost at room temperature: {pka_formula(film_cost,T_room):.1f} pKa units")
print(f"Contact-pair attraction in film: {pair_attraction:.1f} kcal/mol")
print("finished without a failed check")
```

Printed output:

```
INPUTS
Temperature: 298 K
Free-energy error: 1.0 kcal/mol
True model deprotonation free energy: 6.0 kcal/mol
Acid concentration: 0.05 mol/L
CONVERSION
One kcal: 4184 J
Gas constant: 8.31446 J/(mol K)
ln 10: 2.30259 (no unit)
RT: 0.5922 kcal/mol
Energy per pKa unit, RT ln 10: 1.3636 kcal/mol
Same energy: 0.0591 eV
pKa error from formula: 0.7334 pKa units
pKa error from counting: 0.7335 pKa units
Largest deviation in all counting tests: 3.4e-04 pKa units
Factor by which Ka is too small: 5.412 (no unit)
First-order relative change of Ka: -1.689 (no unit)
Actual relative change of Ka: -0.815 (no unit)
WEAK ACID EXAMPLE
True and computed pKa: 4.400, 5.134 (no unit)
True and computed Ka: 3.979e-05, 7.352e-06 (no unit)
True and computed [H+]: 1.391e-03, 6.026e-04 mol/L
True and computed pH: 2.857, 3.220 (no unit)
pH error: 0.363 pH units
GAS STANDARD STATE
Gas molar volume at 1 bar: 24.777 L/mol
Compression term to 1 mol/L: 1.901 kcal/mol
pKa shortfall if omitted: 1.394 pKa units
LIMITS
Bake temperature: 383 K
pKa error at bake, same delta: 0.571 pKa units
Assumed entropy error: 3.0 cal/(mol K)
Resulting size of change in delta: 0.255 kcal/mol
Its size at bake: 0.146 pKa units
Relative permittivity, water and film: 78, 4
Bjerrum length in water: 0.719 nm
Screening length in water: 8.13 nm
Screening shift of concentration pKa: -0.038 pKa units
Rough ionic product of water: 1.0e-14 (no unit)
[OH-]/[H+] in true solution: 5.2e-09 (no unit)
Ion radius: 0.3 nm
Water-to-film cost, two free ions: 26.3 kcal/mol
That cost at room temperature: 19.3 pKa units
Contact-pair attraction in film: 13.8 kcal/mol
finished without a failed check
```
